\section*{Why relaxed SiGe electron mobility has a feature near 85% germanium}

\section*{Two sets of valleys and a random crystal}

\textbf{Q.} I measure electron mobility in relaxed $\mathrm{Si}_{1-x}\mathrm{Ge}_x$ layers. What is special about $x\approx0.85$?

\textbf{A.} The lowest conduction valleys change there. Silicon-rich alloys have six $\Delta$ valleys lowest; germanium-rich alloys have four $L$ valleys lowest. Near the crossing I take the offset as linear,
\begin{equation}
E_\Delta-E_L=s(x-x_c),\qquad x_c=0.85,\quad s=1.2\ \mathrm{eV}.
\end{equation}
These are rough values. At 300 K, $kT=25.9$ meV, so a change of $kT/s=0.022$ in $x$ moves the offset by one thermal energy. Within a few percent of $x_c$ both sets hold electrons.

Two things then happen together: electrons move from one set to the other, and they can scatter between the sets. They affect the mobility differently and must be separated.

\textbf{Q.} The valleys are far apart in the Brillouin zone. How can a static alloy supply the momentum?

\textbf{A.} Let $c_s=1$ if site $s$ holds Ge, with probability $x$, and $c_s=0$ if it holds Si. With $\delta v$ the difference between the two atomic potentials, the crystal potential is a periodic average plus
\begin{equation}
\delta U(\mathbf r)=\sum_s(c_s-x)\,\delta v(\mathbf r-\mathbf R_s).
\end{equation}
The average part conserves crystal momentum. For Bloch states normalized over $N_a$ atoms, the fluctuation has the matrix element
\begin{equation}
M_{\mathbf k'\mathbf k}=\frac{W}{N_a}\sum_s(c_s-x)\,e^{i(\mathbf k-\mathbf k')\cdot\mathbf R_s}.
\end{equation}
Here $W$, an energy, is $N_a$ times the matrix element of one $\delta v$. I take its size as constant for each pair of valley kinds. A phase that differs between the two sublattices does no harm, as the next step shows.

Sites are occupied independently, so $\langle(c_s-x)(c_{s'}-x)\rangle=0$ for $s\ne s'$. For $s=s'$,
\begin{equation}
\langle(c_s-x)^2\rangle=x(1-x)^2+(1-x)x^2=x(1-x).
\end{equation}
In $|M|^2$ only the $N_a$ terms with $s=s'$ survive, and their phases cancel:
\begin{equation}
\langle|M_{\mathbf k'\mathbf k}|^2\rangle=\frac{W^2}{N_a^2}\,N_a\,x(1-x)=\frac{x(1-x)W^2}{N_a}.
\end{equation}
This does not depend on $\mathbf k-\mathbf k'$. Uncorrelated disorder contains every wavevector with equal strength, including those that join $\Delta$ to $L$.

\textbf{Q.} So the channel is there at every composition?

\textbf{A.} The matrix element is, for any $x$ between 0 and 1, but energy must also be conserved. The atoms are static, so the scattering is elastic. Let $N_j(\varepsilon)$ be the density of states per volume and per spin of all valleys of kind $j$, with $\varepsilon$ measured from their edge $E_j$. Spin is conserved. With $\Omega=V/N_a$ the volume per atom, the golden rule gives
\begin{align}
\Gamma_{ij}(E)&=\frac{2\pi}{\hbar}\sum_{\mathbf k'\in j}\langle|M_{\mathbf k'\mathbf k}|^2\rangle\,\delta(E-E_{\mathbf k'})\nonumber\\
&=\frac{2\pi}{\hbar}\frac{x(1-x)W_{ij}^2}{N_a}\,V N_j(E-E_j)\nonumber\\
&=\frac{2\pi}{\hbar}x(1-x)\,\Omega W_{ij}^2\,N_j(E-E_j).
\label{rate}
\end{align}
It vanishes for $E<E_j$. The channel opens when the electron's energy passes the other valley edge.

For an ellipsoidal valley with masses $m_l,m_t,m_t$, put $m_d=(m_lm_t^2)^{1/3}$. The states below $\varepsilon$ fill an ellipsoid of volume $\frac{4\pi}{3}(2m_d\varepsilon)^{3/2}/\hbar^3$ in $k$ space. Dividing by $(2\pi)^3$ gives $(2m_d\varepsilon)^{3/2}/(6\pi^2\hbar^3)$ states per volume. Differentiating, and multiplying by the number of valleys $g_j$,
\begin{equation}
N_j(\varepsilon)=g_j\frac{m_{d,j}^{3/2}\sqrt{\varepsilon}}{\sqrt2\,\pi^2\hbar^3}.
\end{equation}

\textbf{Q.} Can you show that randomness does this, and not just the presence of two kinds of atom?

\textbf{A.} A chain with two unequal valleys shows it. With $\hbar$ and the site spacing set to 1, take the band $1-\cos2k+\frac12(1-\cos k)$. Valley A is at $k=0$ with edge 0, and valley B at $k=\pi$ with edge 1. Half of the 512 sites, on average, carry an extra potential 0.06. An electron starts in A, and the Schr\"odinger equation is followed numerically to time 80.

Starting near energy 1.5, above B's edge, the probability of being found in B, averaged over 500 random chains, is 0.088. The golden rule with return scattering gives 0.087. Starting near 0.5, below the edge, the probability is 0.001. If the same two site types alternate regularly, the start near 1.5 gives 0.009. The ordered chain couples $k$ only to $k+\pi$, which has a different energy, so the transfer does not accumulate and only oscillates between 0 and 0.010.

\section*{From scattering rate to mobility}

\textbf{Q.} A scattering rate is not yet a mobility. Does every event count fully against the current?

\textbf{A.} In this model, yes. Apply a weak field $\mathbf F$ to electrons of charge $-e$, and write the distribution as $f_0(E)+\delta f$. Since $\partial f_0/\partial(\hbar\mathbf k)=\mathbf v f_0'$, the steady Boltzmann equation to first order in the field is
\begin{equation}
-e\,\mathbf F\cdot\mathbf v\,f_0'=\sum_{\mathbf k'}S_{\mathbf k\mathbf k'}\bigl[\delta f(\mathbf k')-\delta f(\mathbf k)\bigr].
\end{equation}
Try $\delta f=e\,\tau_i(E)\,\mathbf F\cdot\mathbf v\,f_0'$. In the first term on the right, $S$ is constant over each final ellipsoid at energy $E$, while $\mathbf v$ takes opposite values at opposite points. That sum is zero. The second term is $-\delta f\sum_{\mathbf k'}S_{\mathbf k\mathbf k'}$, so the equation holds if
\begin{equation}
\frac1{\tau_i(E)}=\sum_j\Gamma_{ij}(E)+\Gamma_i^{\rm lat}(E).
\end{equation}
Here $\Gamma_i^{\rm lat}$ stands for phonon scattering within one kind of valley. I treat it as elastic and isotropic, proportional to $T N_i$, with its size set by a rough lattice-limited mobility at 300 K: 1400 for $\Delta$ and 3900 $\mathrm{cm^2/Vs}$ for $L$.

The current density is $-2e/V$ times the sum of $\mathbf v\,\delta f$, with 2 for spin. For nondegenerate electrons $f_0'=-f_0/kT$, so the signs cancel and the mobility is positive. Summed over a cubic set of valleys, $v_x^2$ may be replaced by $v^2/3$. Dividing by the density, in which the factor 2 also appears,
\begin{equation}
\mu=\frac{e}{kT}\,
\frac{\sum_i\int N_i\,\frac{v_i^2}{3}\,\tau_i f_0\,dE}{\sum_i\int N_i f_0\,dE}.
\label{mu}
\end{equation}
On an ellipsoid each principal direction carries one third of the kinetic energy on average. Thus
\begin{equation}
v_i^2=\frac{2\varepsilon}{3}\Bigl(\frac1{m_l}+\frac2{m_t}\Bigr)=\frac{2\varepsilon}{m_{c,i}},\qquad
\frac3{m_c}=\frac1{m_l}+\frac2{m_t}.
\end{equation}
As a test, the collision equation was solved numerically with all ten valleys in their true orientations and the in-scattering kept. At $x=0.87$ and 300 K it gives 1223.5 $\mathrm{cm^2/Vs}$, against 1224.2 from Eq.~(\ref{mu}).

\textbf{Q.} What happens right at the crossing?

\textbf{A.} Both edges coincide, so every rate grows as $\sqrt E$. Write $z=E/kT$ and $\Gamma_i$ for the total rate at $E=kT$, so that $\tau_i=z^{-1/2}/\Gamma_i$. One valley kind alone has
\begin{align}
\mu_i&=\frac{e}{kT}\,\frac{\int_0^\infty\sqrt z\;\frac{2kTz}{3m_{c,i}}\;\frac{z^{-1/2}}{\Gamma_i}\,e^{-z}dz}{\int_0^\infty\sqrt z\,e^{-z}dz}\nonumber\\
&=\frac{2e}{3m_{c,i}\Gamma_i}\,\frac{1}{\sqrt\pi/2}
=\frac{4}{3\sqrt\pi}\,\frac{e}{m_{c,i}\Gamma_i},
\label{cross}
\end{align}
because $\int_0^\infty ze^{-z}dz=1$. The total is $\mu=p_\Delta\mu_\Delta+p_L\mu_L$, with population shares $p_i\propto g_im_{d,i}^{3/2}$.

\section*{Numbers for the crossing}

\textbf{Q.} Put in numbers for 300 K.

\textbf{A.} For $\Delta$ I use $m_l=0.92$ and $m_t=0.19$ in units of the free mass $m_0$, giving $m_d=0.321$ and $m_c=0.258$. For $L$ I use 1.60 and 0.08, giving 0.217 and 0.117. The shares are in the ratio $6(0.321)^{3/2}:4(0.217)^{3/2}$, or $p_\Delta=0.73$ and $p_L=0.27$.

I set every $W_{ij}$ to 0.5 eV. This is a model choice of plausible size. With $\Omega=0.0223\ \mathrm{nm^3}$, $x(1-x)=0.1275$ and $m_0^{3/2}/(\sqrt2\pi^2\hbar^3)=3.41\ \mathrm{eV^{-3/2}nm^{-3}}$,
\begin{align}
N_\Delta(kT)&=6(0.321)^{3/2}(3.41)\sqrt{0.0259}\nonumber\\
&\approx0.60\ \mathrm{eV^{-1}nm^{-3}},\nonumber\\
\Gamma_{\Delta\Delta}&=\frac{2\pi(0.1275)(0.0223)(0.5)^2(0.60)}{6.58\times10^{-4}\ \mathrm{ps}}\nonumber\\
&\approx4.1\ \mathrm{ps^{-1}}.
\end{align}
Scattering into $L$ has the rate 1.5 $\mathrm{ps^{-1}}$, smaller by the ratio of the densities of states. With equal $W$ the rate depends on the final valleys alone, so an $L$ electron also enters $\Delta$ at 4.1 and stays in $L$ at 1.5. The lattice rates are 3.7 for $\Delta$ and 2.9 $\mathrm{ps^{-1}}$ for $L$.

In these units $\frac{4}{3\sqrt\pi}e/m_0=1323\ \mathrm{cm^2/Vs}$ per ps. Without $\Delta$--$L$ scattering,
\begin{align}
\mu_\Delta&=\frac{1323}{0.258(4.06+3.66)}\approx660,\nonumber\\
\mu_L&=\frac{1323}{0.117(1.50+2.90)}\approx2570,
\end{align}
in $\mathrm{cm^2/Vs}$. Adding 1.50 to the first bracket and 4.06 to the second lowers these to about 560 and 1340. The $L$ electrons lose almost half their mobility because the heavier and more numerous $\Delta$ valleys offer them many final states. The totals are
\begin{align}
\mu_{\rm off}&=0.73(660)+0.27(2570)\approx1180,\nonumber\\
\mu_{\rm on}&=0.73(560)+0.27(1340)\approx770.
\end{align}
At the crossing, disorder scattering between the sets removes 35\% of the mobility that the same alloy would have without it. The result is 770 $\mathrm{cm^2/Vs}$, or 0.077 $\mathrm{m^2/Vs}$.

\textbf{Q.} Then should I see a dip at $x=0.85$?

\textbf{A.} Not necessarily. Here is the whole curve, in $\mathrm{cm^2/Vs}$, with the $\Delta$--$L$ alloy channel off and on and all else fixed:
\begin{center}
\begin{tabular}{ccccc}
$x$ & \multicolumn{2}{c}{300 K} & \multicolumn{2}{c}{77 K}\\
 & off & on & off & on\\
0.70&495&494&1324&1324\\
0.80&647&576&1674&1674\\
0.83&864&634&1932&1835\\
0.85&1178&766&4155&2088\\
0.87&1656&1224&10157&9595\\
0.90&2420&2190&12350&12345\\
0.95&3210&3181&17103&17103
\end{tabular}
\end{center}
The steep rise is present with the channel off. It comes from electrons moving into the $L$ valleys, which have a smaller conductivity mass and fewer final states of their own. The fall of $x(1-x)$ toward germanium helps. Intervalley disorder scattering holds the rise back near $x_c$, so at 300 K the steep part comes at slightly larger $x$, without a dip as long as $\Delta$--$L$ phonon scattering is left out. The notch is in the ratio on/off, which falls to 0.65 at the crossing.

\textbf{Q.} When would the mobility itself turn down?

\textbf{A.} I kept the other two matrix elements at 0.5 eV and raised $W_{\Delta L}$ until the curve between $x=0.78$ and 0.92 had a falling part. Without $\Delta$--$L$ phonon scattering, that takes 0.68 eV at 300 K and 0.50 eV at 77 K. The cold threshold equals the chosen coupling to the digits given, so at 77 K the computed curve is almost flat between about $x=0.835$ and 0.843, just below $x_c$. A slightly larger coupling gives a shallow dip and a slightly smaller one a shoulder; since $W_{\Delta L}$ is only a rough value, the model cannot predict which a real layer shows. The same holds at room temperature once the rough $\Delta$--$L$ phonon channel introduced below is switched on. The threshold then falls to just under 0.5 eV at both temperatures, and the 300 K curve is flat near 550 $\mathrm{cm^2/Vs}$ between $x=0.80$ and 0.82.

The limit of alloy scattering alone suggests why the cold case is so close. With equal $W$, each rate at the crossing is proportional to the density of states it leads to, hence to $p_\Delta$ or $p_L$. Up to a common factor, pure $\Delta$ electrons with the $L$ channel closed have mobility $1/(m_\Delta p_\Delta)$, where $m_i$ now means $m_{c,i}$. With the channel open both kinds have the same total rate, proportional to $p_\Delta+p_L=1$, and the mobility is $p_\Delta/m_\Delta+p_L/m_L$. Therefore
\begin{align}
\frac{\mu_{\rm on}}{\mu_{\Delta\,\rm only}}&=p_\Delta\Bigl(p_\Delta+p_L\frac{m_\Delta}{m_L}\Bigr)\nonumber\\
&=0.73\Bigl(0.73+0.27\,\frac{0.258}{0.117}\Bigr)\approx0.97.
\end{align}
The extra scattering and the lighter $L$ mass nearly cancel. This compares values at $x_c$ only. The flat part lies a little below $x_c$, where at 77 K the same ratio falls to about 0.90 for alloy scattering alone and 0.94 with lattice scattering included. At 300 K lattice scattering dilutes the extra channel, and the crossing value of 770 lies above the 660 of $\Delta$ electrons alone.

The same limit, alloy scattering alone with equal $W$, also gives a simple value for the notch depth at the crossing. With the channel off, $\mu_{\rm off}=p_\Delta/(m_\Delta p_\Delta)+p_L/(m_Lp_L)=1/m_\Delta+1/m_L$, so
\begin{equation}
\frac{\mu_{\rm on}}{\mu_{\rm off}}=\frac{p_\Delta/m_\Delta+p_L/m_L}{1/m_\Delta+1/m_L}\approx\frac{5.14}{12.4}\approx0.41.
\end{equation}
At $E=kT$ the lattice rate varies as $T^{3/2}$ and the alloy rate as $T^{1/2}$. Cooling therefore moves the ratio toward this limit: it is 0.65 at 300 K and 0.50 at 77 K.

\section*{Width, temperature and phonons}

\textbf{Q.} What sets the width of the notch?

\textbf{A.} On the germanium side let $u=(E_\Delta-E_L)/kT>0$. An $L$ electron must have $z>u$ to reach $\Delta$. Before that channel is added, the integrand for the $L$ mobility is $\sqrt z\cdot z\cdot z^{-1/2}e^{-z}=ze^{-z}$. The share carried by electrons above the $\Delta$ edge is
\begin{equation}
\frac{\int_u^\infty ze^{-z}dz}{\int_0^\infty ze^{-z}dz}=\bigl[-(1+z)e^{-z}\bigr]_u^\infty=(1+u)e^{-u}.
\end{equation}
This is 0.76 at $x=0.87$, 0.33 at $x=0.90$ and 0.05 at $x=0.95$. It is an upper bound on the fraction of $L$ mobility that the channel can remove, since exposed electrons are slowed but still carry current.

On the silicon side the roles change. The $\Delta$ electrons need thermal energy to reach $L$. The $L$ electrons can all enter $\Delta$, but their number falls as $e^{-|u|}$ relative to the $\Delta$ population. Both sides close over a few $kT$. The computed full width at half depth is 0.069 in $x$ at 300 K and 0.018 at 77 K. Multiplied by $s$, these are 82 and 22 meV, or 3.2 and 3.3 times $kT$.

\textbf{Q.} Phonons can also carry an electron from $\Delta$ to $L$. How do I know that I am seeing disorder?

\textbf{A.} At room temperature the size of the reduction at the crossing will not tell you. For a phonon of energy $\hbar\omega$ and a deformation potential $D$, the squared matrix element is $D^2\hbar/(2\rho V\omega)$ times $n$ for absorption or $n+1$ for emission. Here $\rho$ is the mass density and $n=1/(e^{\hbar\omega/kT}-1)$. Multiplying by $2\pi/\hbar$ and by the final states $VN_j$,
\begin{equation}
\Gamma^{\rm ph}_{ij}=\frac{\pi D^2}{\rho\omega}\bigl[nN_j(\varepsilon_j+\hbar\omega)+(n+1)N_j(\varepsilon_j-\hbar\omega)\bigr],
\end{equation}
with $\varepsilon_j=E-E_j$. These events randomize velocity too, so their rate simply adds to $1/\tau_i$. I take rough values, $D=4\times10^8$ eV/cm, $\hbar\omega=28$ meV and $\rho=5\ \mathrm{g/cm^3}$.

At $x_c$ and 300 K the mobility with neither $\Delta$--$L$ channel is 1180. It is 770 with disorder alone, 830 with phonons alone and 620 $\mathrm{cm^2/Vs}$ with both. The two mechanisms are comparable. At 77 K the same four numbers are about 4160, 2090, 4000 and 2060. Absorption is rare there because $n\approx0.015$, and few electrons have the 28 meV needed for emission at the crossing. Disorder needs neither, so it dominates when cold. A temperature series is thus more telling than one room-temperature curve.

\textbf{Q.} How closely should my layers follow these numbers?

\textbf{A.} The masses, the crossing and the 300 K lattice mobilities are typical of Si-like $\Delta$ and Ge-like $L$ valleys, to rough accuracy. The alloy matrix elements are model choices, not measured or computed values. Real layers also have the phonon channel, which with the rough coupling used above lowers the 300 K crossing value from 770 to 620 $\mathrm{cm^2/Vs}$. Nonparabolic bands, with rough coefficients of 0.5 for $\Delta$ and 0.3 $\mathrm{eV^{-1}}$ for $L$, lower 770 to 690 when added alone. Residual strain shifts and splits the valleys; a 10 meV change of the offset moves the crossing by $0.010/1.2\approx0.008$ in $x$. A uniform composition spread of total width 0.02 across the layer is about one $kT$ of offset at 300 K and lowers the notch depth only from 0.35 to 0.34. At 77 K the same spread is nearly four $kT$ and lowers it from 0.50 to 0.38. A Gaussian spread with standard deviation 0.02 is much more damaging, leaving depths of about 0.28 and 0.19.

At $10^{16}\ \mathrm{cm^{-3}}$ of electrons and ionized donors, a screened Born estimate puts impurity scattering below 1\% of the other rates at energy $2kT$ and 300 K. Degeneracy is negligible, with the density $3\times10^{-4}$ of the effective density of states. At 77 K and the same doping, the impurity estimate rises to roughly a tenth of the other rates at energy $2kT$, so "clean" then means well below $10^{16}\ \mathrm{cm^{-3}}$. These rate ratios understate the effect on mobility, because slow electrons are scattered much more strongly. With the same estimate added to $1/\tau_i$, $10^{16}\ \mathrm{cm^{-3}}$ lowers the mobility by about 3\% at the crossing and 7\% at $x=0.90$ at 300 K, and by about 19\% and 38\% at 77 K. Even $10^{15}\ \mathrm{cm^{-3}}$ costs about 6\% and 14\% at 77 K. Neither 300 K statement carries over to heavy doping. The 77 K mobilities, above all the large ones on the germanium side, assume clean layers and a crude scaling of the lattice rate; read them for the trend.

\textbf{Q.} Is the sharp valley edge itself reliable?

\textbf{A.} Only to within the collision broadening. At the crossing and $E=kT$, $\hbar$ times the total rate is 0.24 $kT$ for $\Delta$ and 0.22 $kT$ for $L$ at 300 K, about 6 meV. At 77 K the $\Delta$ alloy rate falls to $5.6\sqrt{77/300}\approx2.8$ and its lattice rate to $3.7(77/300)^{3/2}\approx0.5\ \mathrm{ps^{-1}}$. The broadening is then about 2.2 meV, one third of $kT$. The golden rule treats the edges as sharp, so fine structure narrower than this lies beyond it. The model also assumes random site occupation. Clustering or ordering would make $\langle|M|^2\rangle$ depend on $\mathbf k-\mathbf k'$, and the $\Delta$--$L$ coupling could then be stronger or weaker than $x(1-x)$ implies. Finally, the field must be weak enough not to heat the electrons, since heating would change both the populations and the share of electrons above the upper edge.

\section*{Calculated quantities}
\begin{verbatim}
crossing x = 0.85; offset slope = 1.20 eV
alloy W = 0.50 eV; lattice constant = 0.563 nm
volume per atom = 0.02231 nm3
kT at 300 K = 25.85 meV; kT/slope = 0.0215 in x
Delta: valleys 6, ml 0.92, mt 0.19 m0
  DOS mass 0.321, conductivity mass 0.258 m0
  lattice mobility 1400 cm2/Vs (rough, 300 K)
  share at crossing 0.730
  rates at E=kT, 1/ps: same kind 4.06, other 1.50, lattice 3.66
  mobility at crossing, Delta-L off/on: 663 / 555 cm2/Vs
L: valleys 4, ml 1.60, mt 0.08 m0
  DOS mass 0.217, conductivity mass 0.117 m0
  lattice mobility 3900 cm2/Vs (rough, 300 K)
  share at crossing 0.270
  rates at E=kT, 1/ps: same kind 1.50, other 4.06, lattice 2.90
  mobility at crossing, Delta-L off/on: 2567 / 1335 cm2/Vs
total at crossing, off/on: 1178 / 766 cm2/Vs
  on value = 0.0766 m2/Vs
x; mobility cm2/Vs: 300 K off, on; 77 K off, on
  0.70: 495, 494, 1324, 1324
  0.80: 647, 576, 1674, 1674
  0.83: 864, 634, 1932, 1835
  0.85: 1178, 766, 4155, 2088
  0.87: 1656, 1224, 10157, 9595
  0.90: 2420, 2190, 12350, 12345
  0.95: 3210, 3181, 17103, 17103
x=0.87: offset 0.93 kT, exposed L share 0.762
x=0.90: offset 2.32 kT, exposed L share 0.326
x=0.95: offset 4.64 kT, exposed L share 0.054
notch 300 K: x=0.8505, on/off ratio 0.650, full half-depth width 0.0685
notch 77 K: x=0.8505, on/off ratio 0.501, full half-depth width 0.0180
W_DeltaL for a true dip: 0.68 eV at 300 K, 0.50 eV at 77 K
collision matrix / formula at x=0.87: 1223.5 / 1224.2 cm2/Vs
chain: moved to B 0.0878, golden rule 0.0867
chain: below edge 0.00119, ordered alloy 0.00866
Delta-L phonon: D=4.0e+08 eV/cm, energy 28 meV (rough)
mobility at crossing: neither, alloy, phonon, both (cm2/Vs)
  300 K: 1178, 766, 827, 622
  77 K: 4155, 2088, 4002, 2060
nonparabolic (0.5, 0.3 per eV): 689 cm2/Vs at crossing
at 1e+16 cm-3: n/Nc = 2.7e-04
  impurity/other rate at 2kT: Delta 0.006, L 0.008
broadening hbar*rate/kT at E=kT: Delta 0.235, L 0.216
\end{verbatim}
